# Excess Resistivity from Weakly Resistive, Randomly Oriented Grain Boundaries: a numerical check

```python
# RESULT UNDER TEST: excess resistivity = gamma * S_V / 3 for weak boundaries
# with isotropic normals and no effect on tangential current.
# gamma: boundary resistance times area; S_V: boundary area per volume.
# rho0: bulk resistivity; intercept = 2/S_V: mean distance between crossings.
# kappa = gamma/(rho0*intercept): strength of current redistribution.
# mean_free_path: bulk electron mean free path; reflection: boundary probability.
# The field solver uses face fluxes in tetrahedra and does not assume uniform J.
import itertools
import numpy as np
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.spatial import ConvexHull, Voronoi, cKDTree


def make_grains(cells, stretch):
    """Each initial irregular tetrahedron is one grain."""
    rng = np.random.default_rng(3)
    axis = np.arange(cells + 1)
    grid = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
    grid = grid.reshape(-1, 3).astype(float)
    shift = rng.uniform(-0.12, 0.12, grid.shape)
    shift[(grid == 0) | (grid == cells)] = 0.0
    points = (grid + shift) * np.array(stretch)
    tets = []
    for corner in itertools.product(range(cells), repeat=3):
        for order in itertools.permutations(range(3)):
            place = list(corner)
            path = []
            for step in (None,) + order:
                if step is not None:
                    place[step] += 1
                path.append((place[0] * (cells + 1) + place[1])
                            * (cells + 1) + place[2])
            tets.append(path)
    tets = np.array(tets)
    return points, tets, np.arange(len(tets))


def refine(points, tets, grain):
    """Split each tetrahedron into eight, keeping its grain label."""
    pairs = np.array([(0, 1), (0, 2), (0, 3), (1, 2), (1, 3), (2, 3)])
    edges = np.sort(tets[:, pairs], axis=2).reshape(-1, 2)
    unique, inverse = np.unique(edges, axis=0, return_inverse=True)
    middle = inverse.reshape(-1, 6) + len(points)
    a, b, c, d = tets.T
    ab, ac, ad, bc, bd, cd = middle.T
    children = [(a, ab, ac, ad), (b, ab, bc, bd), (c, ac, bc, cd),
                (d, ad, bd, cd), (ac, bd, ab, bc), (ac, bd, bc, cd),
                (ac, bd, cd, ad), (ac, bd, ad, ab)]
    new_tets = np.concatenate([np.stack(child, axis=1) for child in children])
    new_points = np.concatenate([points, points[unique].mean(axis=1)])
    return new_points, new_tets, np.tile(grain, 8)


def prepare_mesh(levels, cells=2, stretch=(1.0, 1.0, 1.0)):
    points, tets, grain = make_grains(cells, stretch)
    for _ in range(levels):
        points, tets, grain = refine(points, tets, grain)
    corners = points[tets]
    volume = np.abs(np.linalg.det(corners[:, 1:] - corners[:, :1])) / 6
    box = cells * np.array(stretch)
    assert volume.min() > 0 and np.isclose(volume.sum(), box.prod())
    opposite = np.array([(1, 2, 3), (0, 2, 3), (0, 1, 3), (0, 1, 2)])
    all_faces = np.sort(tets[:, opposite], axis=2).reshape(-1, 3)
    faces, inverse = np.unique(all_faces, axis=0, return_inverse=True)
    face_of = inverse.reshape(-1, 4)
    low = np.full(len(faces), len(tets))
    high = np.full(len(faces), -1)
    labels = np.repeat(grain, 4)
    np.minimum.at(low, face_of.ravel(), labels)
    np.maximum.at(high, face_of.ravel(), labels)
    boundary = low != high
    p = points[faces]
    vector = np.cross(p[:, 1] - p[:, 0], p[:, 2] - p[:, 0]) / 2
    area = np.linalg.norm(vector, axis=1)
    total_area = area[boundary].sum()
    fractions = (vector[boundary]**2 / area[boundary, None]).sum(0) / total_area
    relative = corners - corners.mean(axis=1, keepdims=True)
    gram = np.einsum("nai,nbi->nab", relative, relative)
    spread = np.trace(gram, axis1=1, axis2=2) / 20
    bulk = (gram + spread[:, None, None]) / (9 * volume[:, None, None])
    return dict(face_of=face_of, boundary=boundary, area=area, bulk=bulk,
                center=p.mean(axis=1), box=box, fractions=fractions,
                s_v=total_area / box.prod(), grains=len(np.unique(grain)))


def excess_over_bulk(mesh, kappa, axis):
    """Solve the full current field; return rho_eff/rho0 - 1."""
    face_of, boundary = mesh["face_of"], mesh["boundary"]
    gamma_over_rho = kappa * 2 / mesh["s_v"]
    resistance = mesh["bulk"].copy()
    half = gamma_over_rho * boundary / (2 * mesh["area"])
    diagonal = np.arange(4)
    resistance[:, diagonal, diagonal] += half[face_of]
    inverse = np.linalg.inv(resistance)
    row_sum = inverse.sum(axis=2)
    local = inverse - (row_sum[:, :, None] * row_sum[:, None, :]
                       / row_sum.sum(axis=1)[:, None, None])
    count = len(boundary)
    rows = np.repeat(face_of, 4, axis=1).ravel()
    columns = np.tile(face_of, (1, 4)).ravel()
    matrix = coo_matrix((local.ravel(), (rows, columns)),
                        shape=(count, count)).tocsr()
    coordinate = mesh["center"][:, axis]
    length = mesh["box"][axis]
    fixed = (coordinate < 1e-9) | (coordinate > length - 1e-9)
    potential = 1 - coordinate / length
    potential[fixed] = np.where(coordinate[fixed] < length / 2, 1.0, 0.0)
    free = ~fixed
    system = matrix[free][:, free]
    source = -(matrix[free][:, fixed] @ potential[fixed])
    value = potential[free]
    residual = source - system @ value
    scale = 1 / system.diagonal()
    preconditioned = scale * residual
    direction = preconditioned.copy()
    product = residual @ preconditioned
    target = 1e-9 * np.linalg.norm(source)
    for _ in range(5000):
        if np.linalg.norm(residual) < target:
            break
        image = system @ direction
        step = product / (direction @ image)
        value += step * direction
        residual -= step * image
        preconditioned = scale * residual
        new_product = residual @ preconditioned
        direction = preconditioned + new_product / product * direction
        product = new_product
    assert np.linalg.norm(residual) < target
    potential[free] = value
    current = potential @ (matrix @ potential)
    cross_section = mesh["box"].prod() / length
    return cross_section / (length * current) - 1


def mean_ratio(mesh, kappa):
    """Mean excess over three axes divided by the one-third law."""
    excess = [excess_over_bulk(mesh, kappa, axis) for axis in range(3)]
    return np.mean(excess) / (2 * kappa / 3)


def voronoi_statistics(seed_count=200):
    """Measure areas, normals and line crossings in a periodic polycrystal."""
    rng = np.random.default_rng(12)
    seeds = rng.random((seed_count, 3))
    shifts = [(0, 0, 0)] + [s for s in itertools.product((-1, 0, 1), repeat=3)
                            if s != (0, 0, 0)]
    diagram = Voronoi(np.concatenate([seeds + np.array(s) for s in shifts]))
    cell_surface_sum, volume_sum, squares = 0.0, 0.0, np.zeros(3)
    for cell in range(seed_count):
        region = diagram.regions[diagram.point_region[cell]]
        assert -1 not in region
        hull = ConvexHull(diagram.vertices[region])
        triangle = hull.points[hull.simplices]
        vector = np.cross(triangle[:, 1] - triangle[:, 0],
                          triangle[:, 2] - triangle[:, 0]) / 2
        area = np.linalg.norm(vector, axis=1)
        keep = area > 1e-16
        cell_surface_sum += area.sum()
        volume_sum += hull.volume
        squares += (vector[keep]**2 / area[keep, None]).sum(axis=0)
    assert abs(volume_sum - 1) < 1e-6
    # Every boundary belongs to two cells; the periodic box has unit volume.
    boundary_per_volume = cell_surface_sum / 2
    directions = rng.normal(size=(600, 3))
    directions /= np.linalg.norm(directions, axis=1)[:, None]
    distance = np.linspace(0, 1, 501)
    samples = (rng.random((600, 1, 3))
               + directions[:, None, :] * distance[None, :, None]) % 1.0
    tree = cKDTree(seeds, boxsize=1.0)
    label = tree.query(samples.reshape(-1, 3))[1].reshape(600, 501)
    crossings_per_length = (label[:, 1:] != label[:, :-1]).sum() / 600
    crossing_ratio = crossings_per_length / (boundary_per_volume / 2)
    return squares / cell_surface_sum, crossing_ratio


def boundary_length(reflection, spacing, mean_free_path, half_count=20):
    """Kinetic gamma/rho0 for specular planes normal to current."""
    node, weight = np.polynomial.legendre.leggauss(half_count)
    positive, positive_weight = (node + 1) / 2, weight / 2
    mu = np.concatenate([-positive[::-1], positive])
    weights = np.concatenate([positive_weight[::-1], positive_weight])
    generator = (np.tile(weights / 2, (len(mu), 1)) - np.eye(len(mu)))
    generator /= mean_free_path * mu[:, None]
    rates, vectors = np.linalg.eig(generator)
    chosen = np.argsort(rates.real)[:half_count - 1]
    decay, modes = rates.real[chosen], vectors.real[:, chosen]
    at_plane = modes - modes[::-1] * np.exp(decay * spacing)
    drift = spacing / 2 + mean_free_path * mu
    transmission = 1 - reflection
    contrast = reflection - transmission
    mode_part = (at_plane - contrast * at_plane[::-1])[half_count:]
    drift_part = (drift - contrast * drift[::-1])[half_count:]
    system = np.column_stack([mode_part, -transmission * np.ones(half_count)])
    voltage = np.linalg.solve(system, -drift_part)[-1]
    return voltage - spacing


def diffuse_wall_excess(spacing, mean_free_path):
    """Excess/rho0 for current parallel to fully randomizing planes."""
    node, weight = np.polynomial.legendre.leggauss(160)
    u, wu = (node + 1) / 2, weight / 2
    # A squared coordinate resolves the region close to a wall.
    distance = spacing * u**2
    distance_weight = 2 * u * wu
    memory = 1 - np.exp(-distance[None, :] / (mean_free_path * u[:, None]))
    conductivity = (1.5 * wu * (1 - u**2)) @ memory @ distance_weight
    return 1 / conductivity - 1


# Rounded model inputs, in SI units.
rho0 = 5e-8
gamma = 3e-16
intercept = 100e-9
mean_free_path = 8e-9
film_thickness = 1000e-9
temperature, heating = 300.0, 10.0
micro_ohm_cm = 1e-8
s_v = 2 / intercept
kappa = gamma / (rho0 * intercept)
excess = gamma * s_v / 3

# Full field calculation, including a mesh comparison.
coarse, fine = prepare_mesh(2), prepare_mesh(3)
strengths = [0.001, 0.01, kappa, 0.5]
ratios = [mean_ratio(fine, strength) for strength in strengths]
coarse_ratio = mean_ratio(coarse, kappa)
mesh_shift = ratios[2] - coarse_ratio
assert abs(ratios[0] - 1) < 0.02
assert all(ratio <= 1 + 1e-6 for ratio in ratios)
assert all(ratios[i] > ratios[i + 1] for i in range(3))
assert abs(mesh_shift) < 0.03

# Texture must change the factor for one current direction.
textured = prepare_mesh(2, stretch=(1.0, 1.0, 3.0))
texture_factor = textured["fractions"][2]
texture_solved = excess_over_bulk(textured, 0.001, 2) / (2 * 0.001)
assert abs(texture_solved / texture_factor - 1) < 0.03
assert abs(texture_solved - 1 / 3) > 0.06

# Sampling tolerances cover finite grain and line counts.
orientation, crossing_ratio = voronoi_statistics()
assert np.max(np.abs(orientation - 1 / 3)) < 0.05
assert abs(crossing_ratio - 1) < 0.05

# Kinetic checks: transparent, nearly opaque and widely spaced planes.
lam_nm, ell_nm = mean_free_path * 1e9, intercept * 1e9
target_length = gamma / rho0 * 1e9
assert abs(boundary_length(0.0, 100.0, lam_nm)) < 1e-7
opaque = boundary_length(0.999, 1000.0, lam_nm) * 0.001 / lam_nm
assert abs(opaque - 4 / 3) < 0.01
reflection = brentq(lambda r: boundary_length(r, 2000.0, lam_nm)
                    - target_length, 0.01, 0.9)
length_example = boundary_length(reflection, ell_nm, lam_nm)
length_close = boundary_length(reflection, 10.0, lam_nm)
assert abs(length_example / target_length - 1) < 0.01

# The wide-spacing tangential coefficient is checked by direct quadrature.
wide_spacing = 100 * mean_free_path
wall_coefficient = (diffuse_wall_excess(wide_spacing, mean_free_path)
                    * wide_spacing / mean_free_path)
assert abs(wall_coefficient - 3 / 8) < 0.005
tangential_gamma = 3 * rho0 * mean_free_path / 8
diffuse_extra = 2 * tangential_gamma * s_v / 3
surface_extra = rho0 * diffuse_wall_excess(film_thickness, mean_free_path)
heating_extra = rho0 * heating / temperature

print("INPUTS: rough iridium-like regime, rounded model values")
print(f"bulk resistivity: {rho0/micro_ohm_cm:.3f} micro-ohm cm")
print(f"specific boundary resistivity: {gamma:.3e} ohm m2")
print(f"mean intercept: {ell_nm:.1f} nm")
print(f"mean free path: {lam_nm:.1f} nm")
print(f"temperature: {temperature:.0f} K")
print("MAIN RESULT")
print(f"boundary area per volume: {s_v*1e-9:.4f} nm^-1")
print(f"gamma/rho0: {target_length:.3f} nm")
print(f"kappa: {kappa:.4f} (dimensionless)")
print(f"excess resistivity: {excess/micro_ohm_cm:.4f} micro-ohm cm")
print(f"excess resistivity, converted: {excess:.3e} ohm m")
print(f"excess/bulk: {100*excess/rho0:.3f} percent")
print(f"total resistivity: {(rho0+excess)/micro_ohm_cm:.4f} micro-ohm cm")
print("FULL CURRENT FIELD")
print(f"model grains: {fine['grains']} (count)")
for strength, ratio in zip(strengths, ratios):
    print(f"kappa {strength:.3f}: solved/law {ratio:.5f} (dimensionless)")
print(f"coarser mesh, example: solved/law {coarse_ratio:.5f} (dimensionless)")
print(f"mesh shift in ratio: {mesh_shift:+.5f} (dimensionless)")
print(f"redistribution change on this mesh (not fully converged): {(ratios[2]-1)*excess/micro_ohm_cm:+.4f}"
      " micro-ohm cm")
print(f"textured factor from normals: {texture_factor:.5f} (dimensionless)")
print(f"textured factor from field: {texture_solved:.5f} (dimensionless)")
print("RANDOM POLYCRYSTAL, 200 grains")
print("mean squared normals x,y,z: "
      + ", ".join(f"{value:.4f}" for value in orientation)
      + " (dimensionless)")
print(f"counted crossings/(S_V/2): {crossing_ratio:.4f} (dimensionless)")
print("KINETIC CHECK, specular planes normal to current")
print(f"matched reflection probability: {reflection:.4f} (dimensionless)")
print(f"gamma/rho0 at 100 nm spacing: {length_example:.5f} nm")
print(f"gamma/rho0 at 10 nm spacing: {length_close:.5f} nm")
print("OTHER NEGLECTED EFFECTS")
print(f"tangential coefficient tau/(rho0*lambda): {wall_coefficient:.5f}"
      " (dimensionless)")
print(f"complete loss of tangential drift at fixed gamma adds: {diffuse_extra/micro_ohm_cm:.4f}"
      " micro-ohm cm")
print(f"film thickness for surface estimate: {film_thickness*1e9:.0f} nm")
print(f"fully diffuse outer surfaces add: {surface_extra/micro_ohm_cm:.4f}"
      " micro-ohm cm")
print(f"heating for bulk estimate: {heating:.0f} K")
print(f"heating adds if rho0 is proportional to T: "
      f"{heating_extra/micro_ohm_cm:.4f} micro-ohm cm")
print("finished without a failed check")
```

It prints:

```
INPUTS: rough iridium-like regime, rounded model values
bulk resistivity: 5.000 micro-ohm cm
specific boundary resistivity: 3.000e-16 ohm m2
mean intercept: 100.0 nm
mean free path: 8.0 nm
temperature: 300 K
MAIN RESULT
boundary area per volume: 0.0200 nm^-1
gamma/rho0: 6.000 nm
kappa: 0.0600 (dimensionless)
excess resistivity: 0.2000 micro-ohm cm
excess resistivity, converted: 2.000e-09 ohm m
excess/bulk: 4.000 percent
total resistivity: 5.2000 micro-ohm cm
FULL CURRENT FIELD
model grains: 48 (count)
kappa 0.001: solved/law 0.99987 (dimensionless)
kappa 0.010: solved/law 0.99872 (dimensionless)
kappa 0.060: solved/law 0.99302 (dimensionless)
kappa 0.500: solved/law 0.96416 (dimensionless)
coarser mesh, example: solved/law 0.99403 (dimensionless)
mesh shift in ratio: -0.00102 (dimensionless)
redistribution change on this mesh (not fully converged): -0.0014 micro-ohm cm
textured factor from normals: 0.07858 (dimensionless)
textured factor from field: 0.07857 (dimensionless)
RANDOM POLYCRYSTAL, 200 grains
mean squared normals x,y,z: 0.3245, 0.3382, 0.3373 (dimensionless)
counted crossings/(S_V/2): 0.9843 (dimensionless)
KINETIC CHECK, specular planes normal to current
matched reflection probability: 0.3414 (dimensionless)
gamma/rho0 at 100 nm spacing: 6.00000 nm
gamma/rho0 at 10 nm spacing: 5.96991 nm
OTHER NEGLECTED EFFECTS
tangential coefficient tau/(rho0*lambda): 0.37641 (dimensionless)
complete loss of tangential drift at fixed gamma adds: 0.2000 micro-ohm cm
film thickness for surface estimate: 1000 nm
fully diffuse outer surfaces add: 0.0150 micro-ohm cm
heating for bulk estimate: 10 K
heating adds if rho0 is proportional to T: 0.1667 micro-ohm cm
finished without a failed check
```
